Weibull slope of linear-ramp breakdown voltages under cumulative damage

**Dimensional argument**

A dielectric held at constant voltage V has a characteristic life η(V) = η₀ (V/V₀)^(−n). The two reference constants enter as one product:

K = η₀ V₀^n,  η(V) = K V^(−n).

K has the unit s·V^n. A linear voltage ramp V = Rt adds one more constant, the rate R in V/s. The product RK has the unit V^(n+1), so the one voltage that can be formed from R and K is (RK)^(1/(n+1)), up to a pure number. The distribution of breakdown voltages can then depend on V only through the ratio

y = V^(n+1)/(RK).

Let S be the surviving fraction and H = −ln S. At constant voltage, lives with Weibull slope β have H = (t/η)^β, which is proportional to K^(−β). If the rule that carries ageing from one voltage to the next keeps this proportionality, then H in the ramp must be a pure number times y^β, and hence proportional to V^(β(n+1)). This is a Weibull law in V with slope β(n+1). The pure number depends on the ageing rule and has to be calculated.

**Assumptions and theorem**

(A1) At constant V the surviving fraction is S = exp[−(t/η(V))^β], where β > 0 does not depend on V.

(A2) η(V) = K V^(−n), with n > 0, at every voltage considered. Departures at low voltage matter little if the damage done there is a negligible part of the total at every breakdown voltage of interest, including the lowest.

(A3) After a change of voltage, the population ages as if it had reached its present failed fraction at the new voltage. This is the cumulative-damage, or equivalent-age, rule.

(A4) The voltage is V = Rt, starting from zero, with constant R > 0.

**Theorem.** Under A1 to A4 the fraction surviving to voltage V is

S(V) = exp[−(V/Vc)^m],

m = β(n+1),  Vc = [(n+1) R η₀ V₀^n]^(1/(n+1)).

Vc is the voltage at which S = 1/e, so 63.2% of the parts have failed there.

**Lemma 1: damage adds as fractions of life**

Under A1 and A3, any voltage history V(t) gives

S = exp(−D^β),  D(t) = ∫₀ᵗ du/η(V(u)).

Proof. Replace the history by short steps of constant voltage. Let H be the value of −ln S when a step begins, and let η be the life scale during that step. By A3 the equivalent age a is the time at which this voltage alone would have produced the same H:

(a/η)^β = H, so a = η H^(1/β).

After a further time Δt at this voltage, A1 gives

H′ = [(a + Δt)/η]^β = [H^(1/β) + Δt/η]^β.

Taking the power 1/β of both sides,

H′^(1/β) = H^(1/β) + Δt/η.

The quantity D = H^(1/β) therefore starts at zero and grows by Δt/η in each step. Shrinking the steps turns the sum into the integral, and H = D^β. ∎

The same result can be read for single parts. Give each part a fixed random number X with P(X > x) = exp(−x^β). At constant voltage its life is T = η(V) X, which reproduces A1. In a varying voltage it fails when D reaches X. The damage is common to nominally identical parts, and the tolerance for damage differs between them.

**Lemma 2: damage in the ramp**

Under A2 and A4,

D(V) = V^(n+1)/[(n+1) R K].

Proof. From V = Rt we have dt = dV/R, and A2 gives 1/η = V^n/K. Hence

D(V) = (1/(RK)) ∫₀^V v^n dv = V^(n+1)/[(n+1) R K]. ∎

**Proof of the theorem**

Define Vc by D(Vc) = 1. Lemma 2 gives Vc^(n+1) = (n+1) R K, which is the stated scale once K = η₀V₀^n is inserted. Dividing, D = (V/Vc)^(n+1). Lemma 1 then gives

H = D^β = (V/Vc)^(β(n+1)),

and S = exp(−H). ∎

On a Weibull plot the result is a straight line of slope m, since

ln(−ln S) = m ln V − m ln Vc.

The voltage at which a fraction F has failed follows from H = −ln(1−F):

V_F = Vc [−ln(1−F)]^(1/m).

**Remark 1: where the 1 comes from.** The n in n+1 expresses faster ageing at higher voltage. The added 1 expresses the longer time needed to reach a higher voltage. As n → 0, voltage no longer affects ageing, and the theorem gives m = β and Vc = Rη₀: the ramp is then merely a clock.

A ramp V = C t^p with p > 0 separates the two contributions. The damage is

D = (C^n/K) ∫₀ᵗ u^(np) du = C^n t^(np+1)/[(np+1)K].

Inserting t = (V/C)^(1/p) gives

D = V^(n+1/p) C^(−1/p)/[(np+1)K],

so the slope is β(n + 1/p). The value β(n+1) belongs to p = 1.

**A low-k example**

Take a line-to-line dielectric with spacing 30 nm, β = 1.2, n = 25, η₀ = 1000 s at V₀ = 15 V, and R = 1 V/s. Then

m = 1.2 × 26 = 31.2,

ln Vc = [ln(26 × 1 × 1000) + 25 ln 15]/26 = (10.166 + 67.701)/26 = 2.9949,

Vc = 19.98 V.

Over 30 nm this is a field of 6.66 MV/cm. With −ln 0.99 = 0.01005, the 1% voltage is

V₁% = 19.98 × 0.01005^(1/31.2) = 17.24 V.

As a test of the integrated result, the population was aged by the equivalent-age rule through constant-voltage steps 0.01 V apart. This gave slope 31.20 and scale 19.983 V, the same as the formulas to the digits shown. A simulation that ramped 20000 parts, each to its own threshold X, gave a fitted slope of 31.01. That is 0.6% below 31.2, about the size of the sampling error.

**Remark 2: the end of the ramp does the damage.** Using Vc^(n+1) = (n+1)RK,

η(Vc) = K/Vc^n = Vc/[(n+1)R] = 19.98/26 s = 0.769 s.

A ramp lasting 20 s thus does as much damage as 0.769 s at its final voltage Vc. Half of the damage is done after the voltage passes 2^(−1/26) Vc, which is the last 0.526 V. The part done below 90% of the final voltage is 0.9^26, or about 6%. The ramp therefore probes the life law near breakdown and says little about it at low voltage.

**Corollary 1: ramp rate and area**

At fixed K and n, Vc is proportional to R^(1/(n+1)). For two rates R₁ and R₂,

n + 1 = ln(R₁/R₂)/ln(Vc₁/Vc₂).

In the example, lowering the rate from 1 to 0.1 V/s lowers the scale from 19.983 to 18.290 V. The formula returns 2.303/0.0885 = 26.0, so n = 25, and then β = 31.2/26 = 1.2. Two ramp rates and one slope thus determine both exponents within the model.

For N equal, independent areas in parallel, the whole survives only if every area does. Hence S_N = S^N, and

H_N = N (V/Vc)^m, so Vc,N = Vc N^(−1/m).

A hundredfold area at the same ramp rate gives 19.98 × 100^(−1/31.2) = 17.24 V. This matches the 1% voltage of the single area because 1/100 and 0.01005 are nearly equal.

If the areas have different constants K_i, their contributions still add:

H = Σ_i {V^(n+1)/[(n+1) R K_i]}^β.

Every term is proportional to V^m. Uneven spacing inside a part therefore changes the scale but leaves the slope alone, provided that n and β are common and the set of K_i is the same in every part.

**Corollary 2: the ratio of spreads survives variation between parts**

Suppose that each part has its own K_i and threshold X_i, with n common to all. It fails in the ramp when D = X_i, so

V_bd^(n+1) = (n+1) R K_i X_i.

Its life at constant voltage V₀ would be T₀ = K_i X_i/V₀^n. Eliminating K_i X_i,

V_bd^(n+1) = (n+1) R V₀^n T₀.

Taking logarithms, (n+1) ln V_bd = ln T₀ + constant. The standard deviation of ln T₀ is therefore n+1 times that of ln V_bd, whatever the distribution of T₀.

This applies to spacing variation if life depends on the field V/s by the same power. Then K_i = K (s_i/s₀)^n, and

ln T₀ = ln η₀ + n ln(s_i/s₀) + ln X_i.

The variance of ln X is needed. The variable Y = X^β is a unit exponential, with E[Y^q] = Γ(1+q). The second derivative of ln Γ(1+q) at q = 0 is the variance of ln Y, equal to π²/6. Since ln X = (ln Y)/β, its standard deviation is π/(√6 β) = 1.283/β.

Let ln s have a normal distribution with standard deviation σ = 0.03, independent of X. The variances add:

sd(ln T₀) = √[(1.283/1.2)² + (25 × 0.03)²] = √(1.142 + 0.563) = 1.306,

sd(ln V_bd) = 1.306/26 = 0.0502.

Define an apparent slope as 1.283 divided by the standard deviation of the logarithm. It is 0.982 for the lives and 25.54 for the ramp voltages, instead of 1.2 and 31.2. Their ratio is still 26, and simulated parts with this spacing variation gave 26.000.

The distributions themselves are no longer Weibull. Adding a normal variable to ln X raises the variance but not the third cumulant, so the skewness of the logarithm moves away from the fixed nonzero value that every Weibull law has. Dividing a ramp slope taken over the whole sample by n+1 therefore yields the apparent lifetime slope, which includes spacing variation, and not the β of the dielectric at fixed spacing. The Weibull plot is curved: in the example its local slope is 31.0 at 1% failed, 24.5 at the median and 19.0 at 90%, so β(n+1) is recovered only in the low tail. Both slopes must be estimated in the same way, over the same range of failed fractions. Because the distributions are not Weibull, a maximum-likelihood Weibull fit gives lower slopes here than the standard deviation does.

**Proposition: the slope does not prove the damage rule**

Replace A3 by another rule: the hazard at time t is the constant-voltage hazard for the present voltage and the actual elapsed time,

h(t) = β t^(β−1)/η(V(t))^β.

Then the ramp voltages are again Weibull with slope β(n+1), but with scale

Vc′ = Vc (n+1)^((1/β−1)/(n+1)).

Proof. Since 1/η = (Ru)^n/K at time u,

H = ∫₀ᵗ β u^(β−1) (Ru)^(nβ) K^(−β) du = β R^(nβ) K^(−β) t^(β(n+1))/[β(n+1)].

The factor β cancels. With t = V/R, the powers of R combine as R^(nβ−β(n+1)) = R^(−β), so

H = y^β/(n+1),  y = V^(n+1)/(RK).

The equivalent-age rule gave H = [y/(n+1)]^β. Setting H = 1 gives y = (n+1)^(1/β) for the rival rule and y = n+1 for the original. The ratio of these values, taken to the power 1/(n+1), is Vc′/Vc. ∎

The two rules coincide at β = 1, where the hazard at constant voltage has no memory of elapsed time. In the example the rival scale is 19.57 V, 2.1% below 19.98 V, with the same slope. The dependence on ramp rate is also the same. Linear ramps from zero therefore cannot by themselves tell the two rules apart. Comparing the ramp scale with a separately measured constant-voltage life can do so if β differs from 1.

This comparison needs a reliable life law between the voltage of the life test and Vc. In the example, with the life known at 15 V, an n of 27.4 in place of 25 would lower the scale of the equivalent-age rule to 19.57 V, the value of the rival rule. A life measured close to Vc reduces this uncertainty.

The comparison also demands accurate voltages. At fixed n and R, the inferred K is proportional to Vc^(n+1), so a 1% increase in Vc raises the inferred life by the factor 1.01^26 = 1.295, or about 30%.

**When the ramp conditions fail**

*High starting voltage.* Let the ramp begin at Vs, with no damage before it. The lower limit in Lemma 2 becomes Vs:

D = (V^(n+1) − Vs^(n+1))/Vc^(n+1).

Differentiating ln H = β ln D with respect to ln V gives the local slope

d ln H/d ln V = β(n+1) V^(n+1)/(V^(n+1) − Vs^(n+1)) = m/[1 − (Vs/V)^(n+1)].

The plot steepens at its lower end. For Vs = 15 V, the slope at 17.24 V is 31.2/(1 − 0.027) = 32.1. The effect is small at this point because 15 V lies well below the 1% voltage on the scale set by a 26th power. It grows quickly further down the plot: at 0.1% failed the local slope is already 36.9.

*Staircase ramp.* Suppose that the voltage is raised in steps Δ. Let level jΔ be held for a time Δ/R and let the held voltage be recorded at failure. At the end of level J,

D = [Δ^(n+1)/(RK)] Σ_{j=1}^{J} j^n.

For J much larger than n, nearly all of the sum comes from terms with j well above n, and each of these is nearly the integral of x^n from j − ½ to j + ½. The sum is then close to (J + ½)^(n+1)/(n+1), which means that JΔ + Δ/2 takes the place of V in the smooth-ramp formula. A curve drawn through the failed fractions at the end of each level, plotted at the held voltage, therefore lies lower by about Δ/2. For Δ = 0.1 V this predicts −50 mV, and stepwise ageing gives −49.5 mV. The recorded voltages themselves are not shifted in this way. A part that fails during level J would have failed between about JΔ − Δ/2 and JΔ + Δ/2 in the smooth ramp, so its recorded voltage is the smooth value rounded to the nearest step. For Δ = 0.1 V the mean of the recorded voltages, or a scale fitted to them by maximum likelihood, moves by less than 1 mV. The −49.5 mV of the end-of-level curve differs slightly from −50 mV.

The difference is the next term. The integral exceeds j^n by about n(n−1)j^(n−2)/24. Summed over j, this is about nJ^(n−1)/24, a fraction n(n+1)/(24J²) of the damage. With J = 200 the fraction is 6.8 × 10⁻⁴. Dividing by 26 and multiplying by 20 V gives a correction of +0.5 mV, as observed.

**When the life law fails**

Consider an exponential law with the same life and the same local voltage exponent at Vc:

η(V) = η_c exp[−γ(V − Vc)],  η_c = Vc/[(n+1)R],  γ = n/Vc = 1.251 V⁻¹.

Lemma 1 still applies, and the damage is

D = (1/(Rη_c)) ∫₀^V exp[γ(v − Vc)] dv = [exp(γ(V − Vc)) − exp(−γVc)]/(γRη_c).

The local Weibull slope is β d ln D/d ln V, or

βγV/[1 − exp(−γV)].

This grows with V, so the Weibull plot is curved. Near breakdown the exponential in the denominator is negligible and the slope is βγV. Since γVc = n, it is close to βn rather than β(n+1).

The prefactor at Vc is 1/(γRη_c) = (n+1)/n. Setting D = 1 therefore gives

V = Vc + ln(25/26)/γ = 19.98 − 0.03 = 19.95 V,

where the slope is 29.95. The 1% point lies at 16.89 V, where the slope has fallen to 25.4. The power law predicts 17.24 V and 31.2 there. The two laws differ by 2% in the 1% voltage, yet by much more under extrapolation. At 1 V the power law gives a characteristic life of 10^32.4 s and the exponential law 10^10.2 s, roughly 500 years. Close agreement near breakdown does not justify either extrapolation.

**Comparison with real interconnects**

The parameters are round values chosen in the rough regime of porous SiCOH between copper lines: spacings of tens of nanometres, ramp breakdown at several MV/cm, lifetime slopes of order one and voltage exponents of some tens. They do not describe a particular process. Real structures break the assumption of identical parts, because line spacing varies across a wafer. With the assumed 3% variation, the apparent ramp slope, as defined by the standard deviation, falls from 31.2 to 25.54, a reduction of 18%. Over the bulk of the distribution this is the largest change of slope at fixed life law among the effects sized here. In the low tail the spacing effect on the slope fades, and a high starting voltage can matter more. The choice of life law matters more for the predicted life at use voltage.

Smaller effects can be sized from rough inputs. For an activation energy of 0.5 eV, a rise from 373 to 375 K multiplies life by exp(−0.083). Since Vc varies as the 1/26 power of life, it shifts by −0.083 × 19.98/26 V, or −64 mV. A leakage density of 0.01 A/cm² over 6 × 10⁻⁶ cm² gives 6 × 10⁻⁸ A. Through 10 kΩ this drops 0.6 mV. The dissipated power is 1.2 × 10⁻⁶ W. If all of it crosses 1 μm of dielectric of the same area, with conductivity 0.3 W/(m K), the temperature rise is 6.7 mK. Both effects are negligible for these inputs, though leakage that rises steeply before breakdown would enlarge them. The numerical output lists the values used.

Computed values

```
Lifetime Weibull slope beta: 1.2
Voltage exponent n: 25
Reference voltage V0: 15.0 V
Life scale at V0: 1000 s
Ramp rate: 1.0 V/s
Line spacing: 30 nm
Ramp slope m, formula: 31.20
Ramp slope m, stepwise ageing: 31.20
Ramp slope m, 20000 simulated parts: 31.01
Ramp scale Vc, formula: 19.983 V
Ramp scale, stepwise ageing: 19.983 V
Field at Vc: 6.66 MV/cm
1% breakdown voltage: 17.24 V
Equivalent constant stress time at Vc: 0.769 s
Last part of ramp doing half the damage: 0.526 V
Ramp scale at 0.1 V/s: 18.290 V
n recovered from the two ramps: 25.00
Ramp scale for 100 times the area: 17.24 V
Life factor from 1% higher Vc: 1.295
Added-hazard rule, slope: 31.20
Added-hazard rule, scale: 19.570 V
Assumed spacing variation: 3 %
Apparent ramp slope with it: 25.54
Apparent lifetime slope with it: 0.982
Simulated ratio of log spreads: 26.000
Staircase step: 0.1 V
Scale shift from staircase: -49.5 mV
High starting voltage: 15.0 V
Local slope at 1% voltage, high start: 32.05
Exponential law gamma: 1.251 1/V
Exponential law, 63.2% voltage: 19.952 V
Exponential law, slope there: 29.95
Exponential law, 1% voltage: 16.89 V
Exponential law, slope there: 25.35
Use voltage for extrapolation: 1.0 V
log10(life/s) at use, power law: 32.4
log10(life/s) at use, exponential: 10.2
Assumed activation energy: 0.5 eV
Test temperature: 373 K
Temperature offset: 2 K
Scale shift from offset: -63.7 mV
Assumed leakage density: 0.01 A/cm2
Facing area: 6.0e-06 cm2
Series resistance: 10000 ohm
Series voltage drop: 0.60 mV
Thermal conductivity: 0.3 W/(m K)
Heat path: 1.0 um
Self-heating estimate: 6.7 mK
```
